Polarization in Spin-1/2 Scattering: S, T, U and the Double-Scattering Asymmetry

An unpolarized electron beam strikes a target, and the electrons leaving at a chosen angle strike a second target. The spins were random at the start, yet the second target may send more electrons to one side than to the other. The first scattering must then have ordered the spins, and the second must have responded to that order. The question is how large the asymmetry is, and what it reveals about the amplitudes.

**The scattering matrix**

Let a spin-1/2 particle scatter elastically from a fixed target without spin. The unit vectors k and k' give the directions before and after, θ is the angle between them, and

n = k×k'/|k×k'|

is the normal to the scattering plane. Spin means the spin in the particle's rest frame, reached by a pure boost and referred to fixed axes. A 2×2 matrix M takes the incoming spinor to the outgoing one.

Any 2×2 matrix is a combination of 1 and the three Pauli matrices. Away from θ = 0 and π, the vectors k, k' and n are linearly independent, so

M = a + b σ·n + c σ·k + d σ·k'.

Rotation invariance makes a, b, c, d functions of energy and θ alone. Under parity k and k' change sign, whereas σ and n do not. Parity invariance therefore requires c = d = 0. With a = f and b = −ig,

M = f − i g σ·n.

For k along z and k' at azimuth α, n = (−sin α, cos α, 0), and the rows of M are

(f, −g e^(−iα)) and (g e^(iα), f).

Thus f leaves the spin component along the incident direction unchanged and g flips it. Define N = |f|² + |g|² and, where N ≠ 0,

S = i(fg* − f*g)/N = 2 Im(f*g)/N
T = (|f|² − |g|²)/N
U = (fg* + f*g)/N = 2 Re(f*g)/N.

A beam of polarization P has density matrix ρ = (1 + σ·P)/2. For unit incident flux, the scattered intensity I (the differential cross section) and the outgoing polarization P' follow from

MρM† = (I/2)(1 + σ·P').

The result to be derived is

I = N(1 + S P·n)   (1)

P' = [(P·n + S)n + T n×(P×n) + U n×P]/(1 + S P·n)   (2)

S² + T² + U² = 1.   (3)

**First derivation: Pauli algebra**

Write h = −ig, σₙ = σ·n and Pₙ = P·n, so that M = f + hσₙ. Since σₙ² = 1,

MM† = |f|² + |h|² + (f*h + fh*)σₙ.

Here |h| = |g|, and f*h + fh* = 2 Re(−i f*g) = 2 Im(f*g) = NS. Hence

MM† = N(1 + Sσₙ).

The part of MρM† that contains P is half of

M(σ·P)M† = |f|² σ·P + |h|² σₙ(σ·P)σₙ + fh*(σ·P)σₙ + f*h σₙ(σ·P).

The product rule (σ·a)(σ·b) = a·b + iσ·(a×b) gives

σₙ(σ·P) = Pₙ + iσ·(n×P)
(σ·P)σₙ = Pₙ − iσ·(n×P).

Adding these lines gives σₙ(σ·P) = 2Pₙ − (σ·P)σₙ. Multiplication by σₙ on the right then yields

σₙ(σ·P)σₙ = 2Pₙσₙ − σ·P.

Split P into Pₙn and the part across n, P⊥ = n×(P×n). The first two terms of M(σ·P)M† become

(|f|² + |g|²)Pₙσₙ + (|f|² − |g|²)σ·P⊥ = N(Pₙσₙ + Tσ·P⊥).

The last two terms become

(f*h + fh*)Pₙ + i(f*h − fh*)σ·(n×P).

The first coefficient is NS. For the second, f*h − fh* = 2i Im(−i f*g) = −2i Re(f*g), and multiplication by i gives 2 Re(f*g) = NU. Collecting everything,

MρM† = (N/2){1 + S Pₙ + σ·[(S + Pₙ)n + T P⊥ + U n×P]}.

Comparison with (I/2)(1 + σ·P') gives (1) and (2). The identity follows from the definitions:

S² + U² = 4[(Im f*g)² + (Re f*g)²]/N² = 4|f|²|g|²/N²

S² + T² + U² = [4|f|²|g|² + (|f|² − |g|²)²]/N² = (|f|² + |g|²)²/N² = 1.

For P = 0 the outgoing polarization is Sn. The same S multiplies P·n in the intensity, so the power to polarize equals the power to analyze.

For the second scattering, label the targets 1 and 2 and let φ be the angle between the planes, with n₁·n₂ = cos φ. At φ = 0 the second deflection continues the turn of the first; at φ = 180° it reverses the turn. The first target delivers intensity N₁ with polarization S₁n₁. If no field turns the spin on the way, this polarization enters (1) at the second target:

I₁₂ = N₁N₂(1 + S₁S₂ cos φ).   (4)

The asymmetry is

A = [I₁₂(0) − I₁₂(180°)]/[I₁₂(0) + I₁₂(180°)] = S₁S₂.   (5)

S₂ is taken at the energy with which the beam reaches the second target. With the same kind of target, energy and angle in both scatterings, A = S². Such a measurement gives the magnitude of S and leaves its sign open.

**Second derivation: spin states along the normal**

The matrix M contains only 1 and σₙ. Spin states up and down along n are therefore its eigenstates, with eigenvalues

F₊ = f − ig, F₋ = f + ig.

Their squared moduli are

|F₊|² = |f|² + |g|² + 2 Re(−i f*g) = N(1 + S)
|F₋|² = |f|² + |g|² + 2 Re(i f*g) = N(1 − S).

So S is the relative difference between the intensities for spins up and down along n. The remaining product is

F₊F₋* = (f − ig)(f* − ig*) = |f|² − |g|² − i(fg* + f*g) = N(T − iU).

The modulus of this product must equal the product of the moduli:

N²(T² + U²) = |F₊|²|F₋|² = N²(1 + S)(1 − S).

This is (3). It says that two complex numbers fix both the intensities and the interference.

Choose axes e₁, e₂, n forming a right-handed set. In the basis of up and down along n, the elements of ρ are

ρ₊₊ = (1 + Pₙ)/2, ρ₋₋ = (1 − Pₙ)/2, ρ₊₋ = (P₁ − iP₂)/2.

Scattering multiplies them by |F₊|², |F₋|² and F₊F₋* respectively. The intensity is the sum of the new diagonal elements:

I = (N/2)[(1 + S)(1 + Pₙ) + (1 − S)(1 − Pₙ)] = N(1 + S Pₙ).

Their difference gives I P'ₙ:

I P'ₙ = (N/2)[(1 + S)(1 + Pₙ) − (1 − S)(1 − Pₙ)] = N(S + Pₙ).

The off-diagonal element gives I(P'₁ − iP'₂) = N(T − iU)(P₁ − iP₂), or, after complex conjugation,

P'₁ + iP'₂ = (T + iU)(P₁ + iP₂)/(1 + S Pₙ).

The real and imaginary parts of the numerator are TP₁ − UP₂ and TP₂ + UP₁. Since n×P has components (−P₂, P₁) along e₁ and e₂, this is the transverse part of (2). The transverse polarization is turned about n by the argument of T + iU and multiplied by √(1 − S²)/(1 + S Pₙ).

The double-scattering law also follows without using a polarization vector. An unpolarized beam is an equal mixture of up and down along n₁. After the first target these states carry weights N₁(1 ± S₁)/2. A state up along n₁ is found up or down along n₂ with probabilities (1 ± cos φ)/2, so its second intensity is

N₂[(1 + S₂)(1 + cos φ) + (1 − S₂)(1 − cos φ)]/2 = N₂(1 + S₂ cos φ).

The two components along n₂ stay orthogonal, so they add no interference term to the intensity. For a state down along n₁ the sign of cos φ is reversed. The total is

(N₁N₂/2)[(1 + S₁)(1 + S₂ cos φ) + (1 − S₁)(1 − S₂ cos φ)] = N₁N₂(1 + S₁S₂ cos φ),

in agreement with (4).

**What each derivation assumes**

Both derivations take the target to be spinless, the forces to be invariant under rotations and parity, and one coherent pair f, g to describe the scattering. They use these assumptions differently. The second needs M to commute with σₙ, which holds because c = d = 0. A parity-violating term c σ·k would destroy this property, and the states along n would no longer scatter independently. The algebraic method of the first derivation would still apply, but its result would change. For M = a + c σ·k, for example,

M†M = |a|² + |c|² + 2 Re(a*c)σ·k,

and the intensity would depend on the longitudinal polarization.

The first derivation gives vector formulas without choosing a spin basis. The second shows why (3) holds and what T and U do to the spin. A target with spin requires a matrix acting on both spins, so neither derivation covers it as it stands.

Equation (3) also controls the degree of polarization. The vectors P⊥ and n×P are perpendicular and equally long, so (2) gives

(1 + S Pₙ)²(1 − P'²) = (1 + S Pₙ)² − (Pₙ + S)² − (T² + U²)P⊥².

The first two terms on the right combine to (1 − S²)(1 − Pₙ²), and T² + U² = 1 − S². Since P² = Pₙ² + P⊥²,

1 − P'² = (1 − S²)(1 − P²)/(1 + S Pₙ)².   (6)

A fully polarized beam remains fully polarized wherever I ≠ 0. A partly polarized beam can gain or lose polarization. If Pₙ = −S, with |S| < 1 and P² < 1, the right side is (1 − P²)/(1 − S²), so polarization is lost when S ≠ 0.

**Tree-level scattering from a static charge**

For one-photon exchange with a static charge, the spin dependence is that of ū'γ⁰u = u'†u. Take units with c = 1, energy E, mass m and momentum p. A rest spinor χ boosted along k becomes

u = √(E + m) (χ, [p/(E + m)] σ·k χ).

Therefore, as a matrix between rest spinors,

u'†u = (E + m) + [p²/(E + m)](σ·k')(σ·k).

Use p² = (E + m)(E − m) and k'×k = −n sin θ. Then (σ·k')(σ·k) = cos θ − i sin θ σₙ, and, apart from a common factor,

f = E + m + (E − m)cos θ, g = (E − m)sin θ.

Both are real, so S = 0. At this order an unpolarized beam stays unpolarized and A vanishes. Setting tan(ω/2) = g/f gives T = cos ω and U = sin ω: the spin turns about n through ω. For E ≫ m at fixed θ < π,

tan(ω/2) → sin θ/(1 + cos θ) = tan(θ/2),

so the spin turns with the momentum and helicity is conserved. At low kinetic energy, the tree-level g/f and ω tend to zero. One-photon exchange is a good approximation only when Zα/β is small, with Z the charge number of the target, α here the fine-structure constant and β the speed, so it fails for heavy nuclei and for slow electrons.

Take an electron of kinetic energy 0.5 MeV and θ = 90°. With m = 0.511 MeV, f is the kinetic energy plus 2m, or 1.522 MeV, and g = 0.500 MeV. Hence tan(ω/2) = 0.500/1.522 and ω = 36.4°, with T = 0.805 and U = 0.593. A spin initially along k ends at 90° − 36.4° from k'. Its final longitudinal polarization is cos 53.6° = 0.593, well short of helicity conservation. These values describe light nuclei. At the same energy and angle, the exact Dirac solution for a point nucleus gives S = −0.011, T = 0.793, U = 0.609 for Z = 6, but S = −0.21, T = 0.57, U = 0.80 for Z = 79.

**A model with a nonzero asymmetry**

A nonzero S requires f and g to have different phases modulo π. A model with s and p waves supplies this. Let κ be the wave number and A_j = e^(iδ_j) sin δ_j for each phase shift. The spinless partial-wave sum for these waves is κf = A_s + 3A_p cos θ. With spin, A_p is replaced by A₃Π₃ + A₁Π₁, where Π₃ and Π₁ project on j = 3/2 and j = 1/2. For l = 1, σ·L equals 1 and −2 in these states, so

Π₃ = (2 + σ·L)/3, Π₁ = (1 − σ·L)/3.

Acting on cos θ = k·k' as a function of k', L gives −i k'×k = i n sin θ. The p-wave part of κM is therefore

(2A₃ + A₁)cos θ + i(A₃ − A₁)sin θ σₙ,

and comparison with f − igσₙ yields

κf = A_s + (2A₃ + A₁)cos θ
κg = (A₁ − A₃)sin θ.

Choose δ_s = 20°, δ₁ = 60° and δ₃ = 30°. Then

A_s = 0.3214 + 0.1170i
A₁ = 0.4330 + 0.7500i
A₃ = 0.4330 + 0.2500i.

At θ₁ = 90° the cosine term vanishes, leaving κf = A_s and κg = 0.5000i. At θ₂ = 60°, κf = 0.9709 + 0.7420i and κg = 0.4330i. The definitions give

90°: κ²N = 0.3670, S = 0.8758, T = −0.3625, U = 0.3188
60°: κ²N = 1.6807, S = 0.5003, T = 0.7769, U = 0.3823.

For instance, at 90° the numerator of S is 2 × 0.3214 × 0.5000 = 0.3214, and division by 0.3670 gives 0.876. T is negative there because |g| exceeds |f|.

Let a beam with Pₙ = 0.4 and a component 0.8 along k scatter through 60°. The common denominator is 1 + 0.5003 × 0.4 = 1.200. The outgoing components are

along n: (0.4 + 0.5003)/1.200 = 0.750
along k: 0.7769 × 0.8/1.200 = 0.518
along n×k: 0.3823 × 0.8/1.200 = 0.255.

The degree of polarization rises from 0.894 to 0.947, consistent with (6).

For scattering through 90° and then 60°, with the same phase shifts at both targets, κ⁴N₁N₂ = 0.3670 × 1.6807 = 0.617 and S₁S₂ = 0.8758 × 0.5003 = 0.438. Hence

φ = 0: κ⁴I₁₂ = 0.617 × 1.438 = 0.887
φ = 90°: κ⁴I₁₂ = 0.617
φ = 180°: κ⁴I₁₂ = 0.617 × 0.562 = 0.347.

The asymmetry is A = 0.438, or 43.8 percent: the second deflection favours the side that continues the first turn. If S₁ and S₂ had opposite signs, the other side would be favoured. The phase shifts were chosen for illustration and belong to no real target. For fast electrons on heavy nuclei many partial waves contribute and the asymmetry is smaller: an unscreened point gold nucleus at 100 keV gives S₁S₂ ≈ 0.014 for the same two angles, and S ≈ −0.4, so A ≈ 0.16, for two scatterings at 120°.

The unit sum applies to one coherent pair of amplitudes. Suppose a detector combines equal solid angles at 90° and 60° in the same plane and on the same side of the incident beam, so that n is common to both. Each observable is then averaged with weight N; for example,

S_av = (0.3670 × 0.8758 + 1.6807 × 0.5003)/(0.3670 + 1.6807) = 0.568.

Likewise T_av = 0.573 and U_av = 0.371, and the sum of their squares is 0.788. The average of different unit vectors, taken with positive weights, is shorter than one. A measured sum below one can therefore arise from finite angular acceptance even when (3) holds at each angle.
